# Why gas-phase LiF dissociates adiabatically into atoms, not ions

A calculation of the bond strength of gaseous LiF ends with a subtraction: the energy of the molecule is taken from the energy of its fragments. Someone has to decide which fragments. With CCSD(T) energies, neutral atoms give 5.73 eV and ions give 7.88 eV. The choice changes the bond strength by more than a third of the smaller value, and with it any estimate of how readily the vapour breaks up.

The molecule seems to make the choice for us. Near equilibrium LiF is well described as Li⁺F⁻, so one might argue that pulling it apart slowly must give Li⁺ and F⁻. LiF itself is the counter-example.

## The counter-example

Throughout, the molecule is isolated, starts in its electronic ground state, and the zero of energy is Li(²S) + F(²P) at infinite separation. Formulas are in atomic units, example energies in eV and distances in Å. Relativity, spin-orbit coupling and zero-point motion are left out.

**Energies at infinite separation.** Let \(I\) be the ionisation energy of Li and \(A\) the electron affinity of F. Taking an electron from Li costs \(I\), and giving it to F returns \(A\). The separated ions therefore lie above the atoms by

\[
\Delta = I - A = 5.373 - 3.312 = 2.061\ \text{eV}.
\]

These are CCSD(T) values with the aug-cc-pVTZ basis on F and def2-TZVPP on Li. For the Li atom the triples correction is negligible and is left out. With the smaller aug-cc-pVDZ basis on F the affinity is 3.226 eV and \(\Delta\) is 2.147 eV. The basis thus matters at the level of 0.1 eV, but not for the sign of \(\Delta\).

The two dissociation energies above use the smaller basis at a bond length of 1.593 Å, within about 0.001 Å of the MP2 minimum, without correction for basis-set superposition. With the larger basis on F, at the same bond length, they become 5.84 and 7.90 eV, so the value relative to atoms is not converged to better than about 0.1 eV. Enlarging the Li basis to def2-QZVPP raises the MP2 value relative to ions by a further 0.03 eV. The smaller-basis values obey

\[
D_{\text{ions}} = D_{\text{atoms}} + \Delta , \qquad 5.731 + 2.147 = 7.878\ \text{eV}.
\]

This is an identity of the energy cycle and tests nothing. At the bond length, two point charges attract by 9.04 eV, comparable with \(D_{\text{ions}}\). That supports an ionic picture of the bond, but it does not say which fragments are lowest in energy.

**The ionic curve.** At large \(R\) the ions attract by \(-1/R\). The field of Li⁺ at F⁻ is \(F = 1/R^2\), and it induces a dipole \(p\). If \(\alpha\) is the polarisability of F⁻, creating the dipole costs \(p^2/(2\alpha)\), and its interaction with the field is \(-pF\). Setting the derivative of the sum to zero gives \(p/\alpha - F = 0\), so \(p = \alpha F\), and the induction energy is

\[
\frac{\alpha F^2}{2} - \alpha F^2 = -\frac{\alpha F^2}{2} = -\frac{\alpha}{2R^4}.
\]

Neglecting the polarisation of the compact Li⁺ ion and short-range repulsion,

\[
E_{\text{ion}}(R) = \Delta - \frac{1}{R} - \frac{\alpha}{2R^4}.
\]

The neutral curve is taken as zero. At the crossing found below, a generous London estimate of the dispersion attraction between the atoms is 0.0015 eV.

**The crossing.** Without induction, \(E_{\text{ion}} = 0\) gives

\[
R_0 = \frac{1}{\Delta} = \frac{1}{0.07576} = 13.20\ \text{bohr} = 6.985\ \text{Å}.
\]

To include induction, write \(R_c = R_0 + \delta\) with \(\delta\) small. Then \(1/R_c \approx 1/R_0 - \delta/R_0^2\). Inserting this in \(\Delta = 1/R_c + \alpha/(2R_c^4)\), and using \(\Delta = 1/R_0\), leaves

\[
\delta \approx \frac{\alpha}{2R_0^2} = \frac{7.09}{2(13.20)^2} = 0.020\ \text{bohr} \approx 0.01\ \text{Å}.
\]

Here \(\alpha=7.09\) bohr³ is a Hartree-Fock value. It is too small, because it omits electron correlation and the basis has few diffuse functions. Since \(\delta\) is proportional to \(\alpha\), however, doubling \(\alpha\) would add only another 0.01 Å. The full equation gives \(R_c = 6.996\) Å. With the smaller-basis \(\Delta\) of 2.147 eV it would give 6.72 Å, so the crossing is known only to a few tenths of an ångström; 7.0 Å is used below as the value belonging to the larger basis. At 5 Å the ionic curve lies at −0.83 eV, below the atoms. At 10 Å it lies at +0.62 eV, and at 20 Å at +1.34 eV. A molecule that remained ionic to large distances would have left its lowest curve.

**A check on the curves.** Hartree-Fock calculations on the whole molecule at \(R_c\), in the smaller basis, put the ionic state 2.0613 eV below the separated ions. Coulomb attraction plus induction predicts 2.0608 eV. The neutral state, represented by its triplet, which cannot mix with the singlet ionic state, lies within 0.0001 eV of the separated atoms.

The same calculations show how an electronic-structure method can misplace the crossing. At 7.0 Å the Hartree-Fock ionic state is still 1.89 eV above the neutral one. Since the attraction there is correct, the error sits in the asymptote: Hartree-Fock has \(\Delta \approx 1.89 + 2.06 = 3.95\) eV. The Coulomb term alone would then put its crossing near \(6.985 \times 2.061/3.95 \approx 3.6\) Å. This is consistent with the computed ionic state lying 1.13 eV below the neutral one at 3 Å.

Even a modest error in \(\Delta\) is visible. From \(R = 1/\Delta\),

\[
dR = -\frac{d\Delta}{\Delta^2} = -R\,\frac{d\Delta}{\Delta}.
\]

An increase of 0.1 eV therefore moves the crossing inward by about \(7.0 \times 0.1/2.06 = 0.34\) Å to first order. Solving the full equation gives 0.32 Å.

## The general statement

Let a gas-phase diatomic MX have an ionic ground state near equilibrium, and let its neutral atoms be able to form a state of the same spin and spatial symmetry. If \(\Delta = I(\mathrm{M}) - A(\mathrm{X}) > 0\), the lowest curve of that symmetry does not lead to M⁺ + X⁻. If the neutral ground-state atoms are also the lowest of all fragment pairs, it leads to them. When the long-range form of \(E_{\text{ion}}\) holds, the character changes near \(R_c \approx 1/\Delta\).

**Proof of the limit.** Build a trial function from the two neutral atomic ground states, antisymmetrised and coupled to the symmetry of the ionic state. For LiF this is a singlet \(\Sigma^+\) state, with the hole of F along the axis. By the variational principle the lowest energy of that symmetry satisfies

\[
E_0(R) \le E_{\text{trial}}(R).
\]

As \(R\to\infty\), overlap and exchange between the atoms vanish, as does the interaction between neutral charge clouds, so \(E_{\text{trial}}\to 0\). Hence the limit of \(E_0\) is at most zero, whereas the ions lie at \(\Delta>0\). The ground curve cannot end at the ions. If no fragment pair lies below the neutral atoms, the limit is also at least zero, and therefore equals zero. Nothing here depends on how ionic the molecule is at equilibrium.

**Proof of the change of character.** Now restrict the problem to two orthonormal states, ionic and neutral, with real coupling \(V(R)\):

\[
H=\begin{pmatrix}E_{\text{ion}} & V\\ V & 0\end{pmatrix}.
\]

The condition \((E_{\text{ion}}-E)(-E)-V^2=0\) becomes \(E^2-E_{\text{ion}}E-V^2=0\), so

\[
E_\pm=\frac{E_{\text{ion}}\pm s}{2},\qquad s=\sqrt{E_{\text{ion}}^2+4V^2}.
\]

For the lower root, the second row of the eigenvalue equation reads \(Vc_i=E_-c_n\), where \(c_i\) and \(c_n\) are the ionic and neutral amplitudes. The ionic weight is therefore

\[
w=\frac{c_i^2}{c_i^2+c_n^2}=\frac{E_-^2}{E_-^2+V^2}.
\]

Using \(E_-^2=(s-E_{\text{ion}})^2/4\) and \(V^2=(s^2-E_{\text{ion}}^2)/4\), the denominator is \(s(s-E_{\text{ion}})/2\), and

\[
w=\frac12\left(1-\frac{E_{\text{ion}}}{s}\right).
\]

Inside the crossing \(E_{\text{ion}}\) is negative, and wherever its magnitude is large compared with \(|V|\), \(w\approx1\). This is a condition to be checked, because \(V\) also grows as the atoms approach. At the crossing \(w=1/2\) and the gap is \(2|V|\). Far outside, \(E_{\text{ion}}\to\Delta\) while \(V\to0\), because transferring the electron requires the two atoms to overlap. Then \(w\to0\) and \(E_-\to0\). Moreover,

\[
\frac{dE_{\text{ion}}}{dR}=\frac1{R^2}+\frac{2\alpha}{R^5}>0,
\]

so the long-range ionic curve crosses zero once.

For LiF, \(V\) was estimated from Hartree-Fock ionic and neutral states, brought into resonance by a uniform field; half their smallest splitting is \(V\). The result is 0.202 eV at 5 Å and 0.031 eV at the crossing, which gives a gap of 0.061 eV there. This gap depends on the tails of the orbitals and is not converged: a state-averaged CASSCF calculation with two active orbitals, also brought into resonance by a field, gives 0.075 eV in the same basis and 0.089 eV with extra diffuse functions. Spin-orbit coupling, left out here, splits the F atom by about 0.05 eV, which is comparable with the gap. Including it in a three-state model lowers the gap of 0.061 eV to a minimum of about 0.046 eV. For the gap of 0.089 eV no minimum remains: the separation of the two lowest states is about 0.062 eV at 7.0 Å and falls steadily towards the spin-orbit splitting at larger distances. In the smaller basis \(E_{\text{ion}}(5\ \text{Å})=-0.742\) eV, and

\[
E_-=-0.371-\sqrt{0.371^2+0.202^2}\approx-0.79\ \text{eV}.
\]

A direct CCSD(T) calculation on the molecule gives −0.78 eV. The agreement shows that the ionic attraction at 5 Å is right to within a few hundredths of an eV. It does not test \(\Delta\), which enters both numbers, and it hardly tests \(V\), since the curve without coupling is also only 0.035 eV from the direct result. The ionic weight at 5 Å is \(\tfrac12(1+0.742/0.845)=0.94\).

If \(\Delta\) tends to zero from above, \(R_c\) tends to infinity. If \(\Delta\) were negative, the ions would be the lower asymptote and this long-range crossing would be absent. An environment can have the same effect: if a solvent or crystal stabilises the separated ions relative to the atoms by more than \(\Delta\), the order reverses. The gas-phase result must not be carried over to such cases.

## How slow is adiabatic?

A molecule passing the crossing quickly may keep its ionic character and so hop to the upper adiabatic curve. Let the ionic-minus-neutral energy be \(\beta t\), with \(\beta=v\,dE_{\text{ion}}/dR\) at \(R_c\), constant outward speed \(v\) and constant \(V\). With the mean energy removed, the ionic and neutral amplitudes \(a\) and \(b\) obey

\[
i\dot a=\tfrac{\beta t}{2}a+Vb,\qquad i\dot b=Va-\tfrac{\beta t}{2}b .
\]

Differentiate the first equation, insert \(\dot b\) from the second, and replace \(Vb\) by \(i\dot a-\tfrac{\beta t}{2}a\). The terms in \(\dot a\) cancel, leaving

\[
\ddot a=-\left(\frac{\beta^2t^2}{4}+V^2+\frac{i\beta}{2}\right)a .
\]

For large \(|t|\) try \(a\sim e^{-i\beta t^2/4}t^{\,p}\). The terms of order \(t^0\) give \(-i\beta p-i\beta/2=-V^2-i\beta/2\), so \(p=-iV^2/\beta\). The second solution, with \(e^{+i\beta t^2/4}\), falls off as \(1/|t|\) in \(a\) and describes the neutral state. It is absent at the start.

Now continue \(t=|t|e^{i\theta}\) through the upper half-plane from \(\theta=\pi\) to \(0\). The first solution is the exponentially small one for \(\theta>\pi/2\) and the large one for \(\theta<\pi/2\). Any admixture of the second arises where that one is small, and so leaves the coefficient of the first unchanged. The factor \(t^{\,p}\) starts as \(|t|^p e^{i\pi p}=|t|^p e^{\pi V^2/\beta}\) and ends as \(|t|^p\). The amplitude is thus reduced by \(e^{-\pi V^2/\beta}\), and squaring gives the Landau-Zener probability

\[
P_{\text{hop}}=\exp\left(-\frac{2\pi V^2}{v\,|dE_{\text{ion}}/dR|}\right),\qquad v=\sqrt{2E/\mu}.
\]

Here \(\mu\) is the reduced mass, 5.083 u. Without rotation, the kinetic energy at \(R_c\) equals the total energy \(E\) above the atoms, because the potential there is zero.

For \(E=3\) eV, \(v=4.88\times10^{-3}\), the slope is \(5.76\times10^{-3}\) and \(V=1.125\times10^{-3}\), all in atomic units. The exponent is −0.283 and \(P_{\text{hop}}=0.75\). Integrating the two-state equations along the curved ionic potential, at the same constant speed and coupling, also gives 0.753. Halving \(V\) changes the formula's value to 0.93 and doubling it to 0.32, and the CASSCF gap of 0.089 eV gives 0.55, so 0.75 is only a rough estimate. With either of these two gaps, most molecules in the model would emerge as ions at this energy, so the result for the lowest curve applies only when the separation is slow enough.

As \(v\to0\), \(P_{\text{hop}}\to0\), but at 0.1 eV the formula still gives 0.21, or 0.04 with the larger CASSCF gap. Such a hop cannot produce free ions, however, since energy conservation requires \(E>\Delta\). At a total energy of 1 eV the ionic path turns back at 13.6 Å. The molecule then meets the crossing again, and if it finally separates, it does so into atoms.

## LiF vapour

Lithium fluoride is evaporated to make thin layers in electronic devices, at a source temperature taken here as roughly 1200 K. In an ideal gas, compare the equilibrium constants for forming ion pairs and atom pairs from the same molecule. The molecular factors cancel, and so do the translational factors, apart from the negligible mass of one electron. Li has 2 spin states and F(²P) has \(3\times2=6\) states, while each closed-shell ion has one. With \(kT=0.1034\) eV,

\[
\frac{K_{\text{ions}}}{K_{\text{atoms}}}=\frac{1}{12}e^{-\Delta/kT}
=\frac{1}{12}e^{-2.061/0.1034}\approx2\times10^{-10}.
\]

An error of 0.1 eV in \(\Delta\) changes this ratio by a factor of \(e^{0.1/0.1034}\approx2.6\), which leaves the conclusion intact. A real source also has hot walls and may contain free electrons, which can create ions by other routes. The ratio therefore describes gas-phase equilibrium and does not predict the ion current of a source. For thermally breaking a single LiF molecule in the gas, the energy to use is the one relative to neutral atoms. Real LiF vapour also contains dimers, and splitting one into two LiF molecules costs much less, about 2.8 eV in a Hartree-Fock estimate. The energy relative to ions is the right one for ion-pair formation, or as a step in an ionic energy cycle. Most of the computed values are collected in the numerical output below.

## Computed values

```
CCSD(T); F aug-cc-pVTZ (small: aug-cc-pVDZ), Li def2-TZVPP
ionisation energy of Li: 5.373 eV
electron affinity of F: 3.312 eV
electron affinity of F, small basis: 3.226 eV
Delta, ions above atoms: 2.061 eV
Delta: 0.07576 hartree
Delta, small basis: 2.147 eV
HF polarisability of F-: 7.09 bohr^3
crossing, Coulomb term only: 6.985 angstrom
crossing with induction: 6.996 angstrom
crossing with induction: 13.220 bohr
crossing if Delta is 0.1 eV larger: 6.674 angstrom
induction energy at crossing: 0.0032 eV
generous London estimate, neutral curve: 0.00147 eV
ionic curve at 5 angstrom: -0.831 eV
ionic curve at 10 angstrom: 0.621 eV
ionic curve at 20 angstrom: 1.341 eV
HF tests, small basis
ion attraction at crossing, molecule: -2.0613 eV
ion attraction at crossing, formula: -2.0608 eV
neutral curve at crossing: 0.00003 eV
ionic minus neutral at 3 angstrom: -1.130 eV
ionic minus neutral at CCSD(T) crossing: 1.886 eV
coupling V at 5 angstrom: 0.2020 eV
coupling V at crossing: 0.0306 eV
smallest adiabatic gap 2V: 0.0613 eV
Ground state at 5 angstrom, small basis, relative to atoms
CCSD(T) molecule: -0.777 eV
ionic formula without coupling: -0.742 eV
two-state lower root: -0.794 eV
Bond near equilibrium, small basis
MP2 bond length: 1.593 angstrom
CCSD(T) dissociation energy to atoms: 5.731 eV
CCSD(T) dissociation energy to ions: 7.878 eV
point-charge attraction at bond length: 9.037 eV
Passage through the crossing
reduced mass: 5.083 u
hop probability at 3 eV, formula: 0.753
hop probability at 3 eV, propagation: 0.753
hop probability at 12 eV, formula: 0.868
hop probability at 12 eV, propagation: 0.868
hop probability at 3 eV with V halved: 0.932
hop probability at 3 eV with V doubled: 0.322
hop probability at 0.1 eV, formula: 0.211
ionic turning point at total energy 1 eV: 13.569 angstrom
temperature: 1200 K
thermal energy kT: 0.1034 eV
ion-pair to atom-pair equilibrium ratio: 1.8e-10
```
